Dear colleague,

The difference between the two-photon cross sections that you measure with left and right circular light is fixed by three molecular tensors. I derive this result, Tinoco's formula, in a chain of problems, and the last one applies it to a three-state model of the hexahelicene kind.

My premises are these. The molecules are independent and randomly oriented, their nuclei are fixed, and they see the vacuum field of one plane wave. The electrons are nonrelativistic, and their spin is not coupled to the field. The rate follows from the golden rule with the second-order amplitude, and no intermediate state is resonant with one photon. The product of wave number and molecular size is kept to first order. Units are SI, $c_0$ is the speed of light, and the Cartesian indices $a,b,c,l,s$ are summed when repeated.

Both photons come from the same wave, so they have equal frequency, direction and polarisation. In the Coulomb gauge its vector potential is

$$\mathbf A=A_0\,\mathbf e\,\exp(ik\,\mathbf n\cdot\mathbf r-i\omega t)+\text{c.c.},\qquad \mathbf e=\frac{\mathbf u+i\lambda\mathbf v}{\sqrt2},$$

where $A_0$ is real, $k=\omega/c_0$, and $\mathbf u,\mathbf v,\mathbf n$ form a right-handed orthonormal triad. For $\lambda=+1$ the field at a fixed time winds as a left-handed screw about $\mathbf n$. I call this light left circular (L) and that with $\lambda=-1$ right circular (R). From the definition of $\mathbf e$,

$$\mathbf e\cdot\mathbf e=0,\quad \mathbf e\cdot\mathbf e^*=1,\quad \mathbf n\times\mathbf e=-i\lambda\mathbf e,\quad \mathbf e\times\mathbf e^*=-i\lambda\mathbf n. \tag{1}$$

## Problem 1. The coupling to one photon

Expand the operator that absorbs one photon to first order in $k$. Show that the term in $\mathbf A^2$ absorbs no photon pair from your beam.

**Solution.** Let $q$ and $m_e$ be the charge and mass of an electron, and $\mathbf r'$ and $\mathbf p$ its position and momentum. With the current density operator

$$\mathbf J(\mathbf r)=\frac{q}{2m_e}\sum_{\text{electrons}}\left[\mathbf p\,\delta(\mathbf r-\mathbf r')+\delta(\mathbf r-\mathbf r')\,\mathbf p\right],$$

the interaction is $-\int\mathbf A\cdot\mathbf J\,d^3r+(q^2/2m_e)\sum\mathbf A^2$. The part of $\mathbf A^2$ that oscillates as $\exp(-2i\omega t)$ is proportional to $\mathbf e\cdot\mathbf e$, which is zero by (1). The part of the first term that oscillates as $\exp(-i\omega t)$ has the coefficient $-A_0V$, with

$$V=\int\mathbf e\cdot\mathbf J\,\exp(ik\,\mathbf n\cdot\mathbf r)\,d^3r.$$

Define three Hermitian moments of the current:

$$\mathbf d=\int\mathbf J\,d^3r,\quad \mathbf m=\frac12\int\mathbf r\times\mathbf J\,d^3r,\quad t_{ab}=\int(r_aJ_b+r_bJ_a)\,d^3r. \tag{2}$$

They are the electric dipole in velocity form, the magnetic dipole, and the electric quadrupole in velocity form. Splitting the first moment into its symmetric and antisymmetric parts gives $\int J_ar_b\,d^3r=\tfrac12t_{ab}+\epsilon_{bac}m_c$. The term of $V$ linear in $k$ is therefore $ik[\tfrac12e_an_bt_{ab}+(\mathbf n\times\mathbf e)\cdot\mathbf m]$, and (1) turns the expansion into

$$V=\mathbf e\cdot\mathbf d+\lambda k\,\mathbf e\cdot\mathbf m+\frac{ik}{2}\,e_an_bt_{ab}. \tag{3}$$

## Problem 2. Amplitude and cross section

Define the cross section $\delta$ by writing the number of transitions per molecule and unit time as $\delta\,\Phi^2$, where $\Phi$ is the photon flux density. Express $\delta$ for a transition from the ground state $0$ to a state $f$ through the moments (2).

**Solution.** Let $\hbar\omega_j$ be the energy of state $j$ above the ground state, and write $X_{fj}=\langle f|X|j\rangle$. For two operators define

$$\mathcal S(X,Y)=\sum_j\frac{X_{fj}Y_{j0}+Y_{fj}X_{j0}}{\hbar(\omega_j-\omega)}. \tag{4}$$

This form is symmetric and linear in each argument. The second-order matrix element for absorbing two photons is $-A_0^2\mathcal A$, with $\mathcal A=\tfrac12\mathcal S(V,V)$; the half removes the double counting in (4) when both operators are the same. Introduce

$$P_{ab}=\mathcal S(d_a,d_b),\quad M_{ab}=\mathcal S(d_a,m_b),\quad Q_{abc}=\mathcal S(t_{ab},d_c).$$

Both $P_{ab}$ and $Q_{abc}$ are symmetric in $a,b$. When (3) is inserted, each cross term appears twice, so to first order in $k$

$$\mathcal A=\frac12e_ae_bP_{ab}+\lambda k\,e_ae_bM_{ab}+\frac{ik}{2}\,e_an_be_cQ_{abc}. \tag{5}$$

The golden rule gives the rate $(2\pi/\hbar^2)A_0^4|\mathcal A|^2g$. Here $g$ is the line shape, normalised to unit area in angular frequency and evaluated at $2\omega$. The mean square electric field is $2\omega^2A_0^2$. Multiplying it by $\varepsilon_0c_0$ gives the intensity, and dividing that by $\hbar\omega$ gives $\Phi=2\varepsilon_0c_0\omega A_0^2/\hbar$. With angle brackets for the average over orientations,

$$\delta=\frac{\pi g}{2\varepsilon_0^2c_0^2\omega^2}\,\langle|\mathcal A|^2\rangle. \tag{6}$$

## Problem 3. Two isotropic averages

Find the averages of the products of $\mathbf e$, $\mathbf e^*$ and $\mathbf n$ that occur in $|\mathcal A|^2$ to first order in $k$.

**Solution.** Averaging over the orientations of the molecule is equivalent to holding it fixed and rotating the triad. Each average is then a tensor invariant under rotations.

The invariant tensors of rank four are combinations of products of two Kronecker symbols. Symmetry in $a,b$ leaves the form

$$\langle e_ae_be_l^*e_s^*\rangle=x(\delta_{al}\delta_{bs}+\delta_{as}\delta_{bl})+y\,\delta_{ab}\delta_{ls}.$$

Contracting $a$ with $b$ gives $2x+3y=0$, because $\mathbf e\cdot\mathbf e=0$. Contracting $a$ with $l$ and $b$ with $s$ gives $12x+3y=1$. Hence

$$\langle e_ae_be_l^*e_s^*\rangle=\frac{3(\delta_{al}\delta_{bs}+\delta_{as}\delta_{bl})-2\delta_{ab}\delta_{ls}}{30}. \tag{7}$$

The quadrupole term needs rank five. The products $e_ae_c$ and $e_l^*e_s^*$ are symmetric and traceless, so each transforms with angular momentum 2, while $\mathbf n$ transforms with angular momentum 1. The coupling of 2 with 2 contains 1 once, so there is a single invariant. The following combination is symmetric and traceless in both pairs and must be that invariant:

$$\langle e_ae_cn_be_l^*e_s^*\rangle=\kappa\,(\epsilon_{bal}\delta_{cs}+\epsilon_{bas}\delta_{cl}+\epsilon_{bcl}\delta_{as}+\epsilon_{bcs}\delta_{al}). \tag{8}$$

To find $\kappa$, contract with $\epsilon_{bal}\delta_{cs}$. The left side becomes $\mathbf n\cdot(\mathbf e\times\mathbf e^*)=-i\lambda$, and the right side becomes $\kappa(18+6+6+0)$. Thus $\kappa=-i\lambda/30$.

## Problem 4. The dichroism

Find $\delta_L-\delta_R$ and the mean $\bar\delta=(\delta_L+\delta_R)/2$. Decide whether the quadrupole term survives the average.

**Solution.** The squared modulus of (5) has three parts up to first order in $k$. By (7), the square of the first term averages to $(3P_{ab}P_{ab}^*-P_{aa}P_{bb}^*)/60$, which does not depend on $\lambda$. By (7) again, its interference with the magnetic term averages to

$$\frac{\lambda k}{30}\,\mathrm{Re}\,(6M_{ab}P_{ab}^*-2M_{aa}P_{bb}^*).$$

Its interference with the quadrupole term is the real part of $(ik/2)Q_{abc}P_{ls}^*$ contracted with (8). The first two terms of (8) are antisymmetric in $a,b$ and give zero on $Q_{abc}$. The last two are equal after the contraction, since $P$ is symmetric. In terms of

$$T_{ab}=\epsilon_{bcl}\,Q_{acl} \tag{9}$$

they give $(ik/2)\,2\kappa\,T_{ab}P_{ab}^*$, whose real part is $(\lambda k/30)\,\mathrm{Re}\,T_{ab}P_{ab}^*$. Now define

$$B_1=\frac{\mathrm{Re}\,M_{ab}P_{ab}^*}{\omega^3},\quad B_2=\frac{\mathrm{Re}\,T_{ab}P_{ab}^*}{2\omega^3},\quad B_3=\frac{\mathrm{Re}\,M_{aa}P_{bb}^*}{\omega^3}, \tag{10}$$

and $B_0=(3P_{ab}P_{ab}^*-P_{aa}P_{bb}^*)/\omega^4$. The three parts add up to

$$\langle|\mathcal A|^2\rangle=\frac{\omega^4B_0}{60}+\frac{\lambda k\omega^3}{30}\,(6B_1+2B_2-2B_3).$$

Insert this in (6) and subtract the value for $\lambda=-1$ from that for $\lambda=+1$. The result is Tinoco's formula for two equal, copropagating circular photons:

$$\boxed{\delta_L-\delta_R=\frac{\pi g\,\omega^2}{30\,\varepsilon_0^2c_0^3}\,\mathcal R,\qquad \mathcal R=6B_1+2B_2-2B_3.} \tag{11}$$

Its sign belongs to the Hermitian moments (2) and to my definition of left circular light. The mean cross section and the dissymmetry $G$ are

$$\bar\delta=\frac{\pi g\,\omega^2B_0}{120\,\varepsilon_0^2c_0^2},\qquad G=\frac{\delta_L-\delta_R}{\bar\delta}=\frac{4\mathcal R}{c_0B_0}. \tag{12}$$

The quadrupole term survives as $B_2$. In the absorption of one photon, the corresponding cross term from (3) contains $\langle e_an_be_c^*\rangle$, an invariant of rank three and hence a multiple of $\epsilon_{abc}$, which gives zero on the symmetric $t_{ab}$. With two photons, the last two terms of (8) attach one index of $\epsilon$ to the quadrupole, one to the other photon's dipole and one to $P^*$, so the symmetry of $t_{ab}$ does not remove them.

Inversion of the molecule reverses $\mathbf d$ and leaves $\mathbf m$ and $t_{ab}$ unchanged. It therefore preserves $P$ and reverses $M$ and $T$. Your two enantiomers have the same $\bar\delta$ and opposite $\delta_L-\delta_R$.

## Problem 5. The choice of origin

Let the sum (4) run over any set of states and energies, finite or not, chosen without reference to the origin. Show that (11) is unchanged when the origin moves to a point $\mathbf O$. Find the step that is lost if the dipole factors are taken in length form.

**Solution.** Replace $\mathbf r$ by $\mathbf r-\mathbf O$ in (2). The dipole $\mathbf d$ is unchanged, and the other moments change by

$$\Delta\mathbf m=-\tfrac12\,\mathbf O\times\mathbf d,\qquad \Delta t_{ab}=-O_ad_b-O_bd_a. \tag{13}$$

These relations hold for each matrix element separately, whatever the states. The linearity of (4) then gives $\Delta P=0$ and

$$\Delta M_{ab}=-\tfrac12\epsilon_{bcl}O_cP_{al},\qquad \Delta T_{ab}=-\epsilon_{bcl}(O_aP_{cl}+O_cP_{al})=2\,\Delta M_{ab},$$

where $\epsilon_{bcl}P_{cl}=0$ because $P$ is symmetric. For the same reason $\Delta M_{aa}=0$, so $B_3$ is unchanged. For the other two terms we need

$$\Delta M_{ab}P_{ab}^*=-\tfrac12\,O_c\,\epsilon_{bcl}H_{lb},\qquad H_{lb}=P_{al}P_{ab}^*.$$

The matrix $H$ is Hermitian, so its antisymmetric part is imaginary, and the real part taken in (10) is zero. Thus $B_1$, $B_2$ and $B_3$ are each independent of the origin, and so is their sum $\mathcal R$. The proof uses neither completeness nor a commutator with the Hamiltonian, so it holds in any basis.

Now replace the explicit dipole factors in $P$, $M$ and $T$ by $\tilde{\mathbf d}_{jj'}=i(\omega_j-\omega_{j'})\boldsymbol\mu_{jj'}$, where $\boldsymbol\mu=q\sum\mathbf r'$ is the dipole in length form. Our premises on the states do not require $\tilde{\mathbf d}=\mathbf d$. The shifts (13) still contain $\mathbf d$, so $\Delta M$ contains the mixed tensor $\mathcal S(\tilde d_a,d_l)$ in place of $P_{al}$. This tensor need not be symmetric or equal to the new $P$, and both properties were used above. Problem 7 gives a case in which the dichroism then moves with the origin.

## Problem 6. Three states

Keep the states $0$, $1$ and $f$, with real wave functions. Express $B_0,\dots,B_3$ through the moments of the steps $0\to1$ and $1\to f$.

**Solution.** Between real wave functions the matrix of $\mathbf J$ is imaginary and Hermitian, so its diagonal vanishes. The terms $j=0$ and $j=f$ of (4) each contain a diagonal element and drop out, which leaves $j=1$ with the denominator $D=\hbar(\omega_1-\omega)$. Write the moments of the first step as $i\mathbf d_1$, $i\mathbf m_1$, $it_1$, and those of the second as $i\mathbf d_2$, $i\mathbf m_2$, $it_2$. The vectors and symmetric matrices so defined are real, and

$$P_{ab}=-\frac{d_{1a}d_{2b}+d_{2a}d_{1b}}{D},\qquad M_{ab}=-\frac{d_{2a}m_{1b}+d_{1a}m_{2b}}{D},$$

$$Q_{abc}=-\frac{t_{2,ab}\,d_{1c}+t_{1,ab}\,d_{2c}}{D}.$$

The contraction $T_{ab}P_{ab}^*$ has four terms. Two of them contain the same vector twice under the $\epsilon$ symbol and vanish. The other two are the triple products $\mathbf d_2\cdot(t_2\mathbf d_1\times\mathbf d_1)$ and $\mathbf d_1\cdot(t_1\mathbf d_2\times\mathbf d_2)$, divided by $D^2$. The remaining contractions are scalar products. With $\gamma=\mathbf d_1\cdot\mathbf d_2$ and $w=\mathbf d_1\cdot\mathbf m_2+\mathbf d_2\cdot\mathbf m_1$,

$$\begin{aligned}D^2\omega^4B_0&=6\,d_1^2d_2^2+2\gamma^2,\\ D^2\omega^3B_1&=d_2^2\,\mathbf d_1\cdot\mathbf m_1+d_1^2\,\mathbf d_2\cdot\mathbf m_2+\gamma w,\\ D^2\omega^3B_2&=\tfrac12(\mathbf d_1\times\mathbf d_2)\cdot(t_2\mathbf d_1-t_1\mathbf d_2),\\ D^2\omega^3B_3&=2\gamma w.\end{aligned} \tag{14}$$

In this model $B_2$ vanishes for parallel dipoles and $B_3$ for perpendicular ones. The denominator $D$ cancels from $G$.

## Problem 7. A model of the hexahelicene kind

Represent the molecule by one turn of a screw,

$$\mathbf r(\varphi)=(\rho\sin\varphi,\;h\varphi,\;\rho\cos\varphi),\qquad -\pi\le\varphi\le\pi.$$

For $h>0$ it is right-handed about the $y$ axis, and $z$ is a twofold axis. Let the transition currents of the two steps flow along this curve toward increasing $\varphi$, with strengths $iI_1\cos(\varphi/2)$ and $iI_2\cos(3\varphi/2)$, which vanish at both ends.

These shapes and the following parameters are all assumed, so the results belong to the model and not to real hexahelicene. Take $\rho$ = 2.5 Å, $h$ = 0.5 Å, $I_1$ = 0.1 mA, $I_2$ = 0.02 mA, $\hbar\omega_1$ = 3 eV and $\hbar\omega_f$ = 4 eV. The line is a Lorentzian of full width $\Gamma$ = 0.2 eV at half maximum in the two-photon energy.

(a) Find the moments. (b) Find the cross sections and the dissymmetry at the line centre. (c) Move the origin by 10 Å along $z$, first in velocity form and then with a dipole $\tilde{\mathbf d}_1$ whose $y$ component is an assumed 1.1 times that of $\mathbf d_1$, all other dipole components being kept. (d) Find the imbalance between your two beams that would imitate the signal.

**Solution.** (a) For a line current, $\mathbf J\,d^3r$ becomes $iI\cos(\nu\varphi)\,\dot{\mathbf r}\,d\varphi$, with $\nu=1/2$ or $3/2$ and the tangent $\dot{\mathbf r}=(\rho\cos\varphi,\,h,\,-\rho\sin\varphi)$. The magnetic moment needs

$$\mathbf r\times\dot{\mathbf r}=\big(-\rho h(\cos\varphi+\varphi\sin\varphi),\;\rho^2,\;\rho h(\sin\varphi-\varphi\cos\varphi)\big).$$

The $xz$ and $yz$ components of $r_a\dot r_b+r_b\dot r_a$ are $\rho^2\cos2\varphi$ and $\rho h(\cos\varphi-\varphi\sin\varphi)$. Its other independent components are odd in $\varphi$, and odd terms integrate to zero. For $N=0,1,2$ define

$$C_N=\int_{-\pi}^{\pi}\cos\nu\varphi\,\cos N\varphi\,d\varphi,\qquad Y=\int_{-\pi}^{\pi}\varphi\sin\varphi\,\cos\nu\varphi\,d\varphi.$$

The real moments of either step are then

$$\mathbf d=I(\rho C_1,\,hC_0,\,0),\qquad \mathbf m=\tfrac12I\big(-\rho h(C_1+Y),\,\rho^2C_0,\,0\big),$$

$$t_{xz}=I\rho^2C_2,\qquad t_{yz}=I\rho h\,(C_1-Y),$$

with these values of the integrals:

| Step | $C_0$ | $C_1$ | $C_2$ | $Y$ |
|---|---|---|---|---|
| $0\to1$ | 4.000 | 1.333 | −0.2667 | 3.556 |
| $1\to f$ | −1.333 | 2.400 | 1.714 | −3.840 |

Inserted in (14), these moments make $B_0$ even in $h$ and make $B_1$, $B_2$ and $B_3$ odd. The left-handed screw therefore has the opposite dichroism, and the flat curve with $h=0$ has none.

(b) At the line centre the photon energy is $\hbar\omega=\hbar\omega_f/2$ = 2 eV. Then $D$ = 1 eV, the expansion parameter is $k\rho$ = 0.00253, and $g=2\hbar/(\pi\Gamma)$. In the unit $B_*=I_1^2I_2^2\rho^5/(D^2\omega^3)$, equation (14) gives:

| Contribution | Value in units of $B_*$ |
|---|---|
| magnetic, $6B_1$ | 4.06 |
| quadrupole, $2B_2$ | -8.66 |
| magnetic trace, $-2B_3$ | 24.47 |
| sum, $\mathcal R$ | 19.87 |

In the unit $B_*/(\rho\omega)$, $B_0$ is 102.4. Equations (11) and (12) yield a mean cross section of 5.26 × 10⁻⁵¹ cm⁴ s and a difference $\delta_L-\delta_R$ of 1.03 × 10⁻⁵³ cm⁴ s. The dissymmetry is $G$ = 0.00197, and its positive sign means that this right-handed model absorbs left circular pairs more strongly. A numerical average of $|\mathcal A|^2$ over beam directions, with (3) used for each photon and without (7) or (8), gives 0.00197.

The quadrupole term opposes the two magnetic terms. If you dropped it, you would obtain 0.00282, which is too large by 44 percent. The currents $I_1$ and $I_2$, the denominator $D$ and the width $\Gamma$ all cancel from $G$, which is $k\rho$ times a function of $h/\rho$.

(c) Shift the moments by (13) and form the tensors again. In velocity form each of $B_1$, $B_2$ and $B_3$ keeps its value, and the dissymmetry at the new origin is 0.00197. With $\tilde{\mathbf d}_1$ in the explicit dipole factors of (14), while the shifts (13) still contain $\mathbf d_1$, the dissymmetry is 0.00234 at the old origin and 0.00140 at the new one. The mixed form thus assigns two different dichroisms to one molecule.

(d) The rate is $\delta\,\Phi^2$. If the flux of your left circular beam exceeds that of the right one by a fraction $\xi$, a sample without dichroism gives two rates in the ratio $(1+\xi)^2$. To first order this is an apparent dissymmetry of $2\xi$. An imbalance of $\xi=G/2$, or 0.098 percent, would therefore imitate the whole signal of the model, and holding the false signal below a tenth of the true one requires your two fluxes to agree within 0.0098 percent.